# Voltage probes in a perfect single-mode wire: from ballistic to Ohmic: a numerical check

```python
"""
Result under test: N fully absorbing, zero-current voltage probes in a
perfect single-mode wire reduce its conductance from G0 to G0/(N+1).
G0 = 2e^2/h; spacing = distance between probes; alpha = absorbed fraction.
For reflectionless partial probes: G0/G = 1 + N*alpha/(2-alpha).
The wave tests use a tight-binding chain with hopping -1 and lattice step 1.
Terminal order in all transmission matrices: left, right, then the probes.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import fsolve
from scipy.special import expit


def float_probes(transmission):
    """Return G/G0 and potentials for left = 1, right = 0, probes floating."""
    off = transmission - np.diag(np.diag(transmission))
    balance = np.diag(off.sum(axis=1)) - off
    potential = np.zeros(len(off))
    potential[0] = 1.0
    if len(off) > 2:
        potential[2:] = np.linalg.solve(balance[2:, 2:], -balance[2:, 0])
    return (balance @ potential)[0], potential


def ideal_chain(number):
    """Full absorption: carriers travel only between neighbouring terminals."""
    path = [0] + list(range(2, number + 2)) + [1]
    matrix = np.zeros((number + 2, number + 2))
    for a, b in zip(path[:-1], path[1:]):
        matrix[a, b] = matrix[b, a] = 1.0
    return matrix


# ---------- wave calculation with microscopic absorbing regions ----------
wave_energy = -0.6
wave_number = np.arccos(-wave_energy / 2)
wave_speed = 2 * np.sin(wave_number)


def wave_transmissions(losses):
    """losses[p, j] is the absorbing strength of probe p on site j."""
    number, sites = losses.shape
    inverse = np.diag(wave_energy + 1j * losses.sum(axis=0))
    inverse = inverse + np.eye(sites, k=1) + np.eye(sites, k=-1)
    inverse[0, 0] += np.exp(1j * wave_number)
    inverse[-1, -1] += np.exp(1j * wave_number)
    green = np.linalg.inv(inverse)
    widths = np.zeros((number + 2, sites))
    widths[0, 0] = widths[1, -1] = wave_speed
    widths[2:] = 2 * losses
    matrix = widths @ np.abs(green) ** 2 @ widths.T
    reflection = abs(-1 + 1j * wave_speed * green[0, 0]) ** 2
    assert abs(matrix[0, 1:].sum() + reflection - 1) < 1e-8
    return matrix, reflection


def smooth_probes(number, strength, width=120, gap=15):
    losses = np.zeros((number, number * (width + gap) + gap))
    shape = np.sin(np.pi * (np.arange(width) + 0.5) / width) ** 2
    for p in range(number):
        start = gap + p * (width + gap)
        losses[p, start:start + width] = strength * shape
    return losses


wave_full = []
for number in range(1, 5):
    matrix, reflection = wave_transmissions(smooth_probes(number, 0.3))
    conductance = float_probes(matrix)[0]
    assert abs(conductance - 1 / (number + 1)) < 1e-5
    wave_full.append(conductance)
    if number == 1:
        full_absorption, full_reflection = matrix[0, 2], reflection
        full_direct = matrix[0, 1]
assert full_reflection < 1e-6 and full_direct < 1e-6

matrix, reflection = wave_transmissions(smooth_probes(1, 0.011))
alpha = matrix[0, 2]
partial_one = float_probes(matrix)[0]
assert 0.3 < alpha < 0.7
assert abs(partial_one - (1 - alpha / 2)) < 1e-5
matrix, reflection = wave_transmissions(smooth_probes(3, 0.011))
partial_three = float_probes(matrix)[0]
assert abs(1 / partial_three - (1 + 3 * alpha / (2 - alpha))) < 1e-4

# ---------- single-channel point probes ----------
absorptions = []
for ratio in np.linspace(0.05, 5, 100):
    losses = np.zeros((1, 5))
    losses[0, 2] = ratio * wave_speed
    absorptions.append(wave_transmissions(losses)[0][0, 2])
assert max(absorptions) < 0.5 + 1e-10
losses = np.zeros((1, 5))
losses[0, 2] = wave_speed
matrix, point_reflection = wave_transmissions(losses)
point_absorption = matrix[0, 2]
point_one = float_probes(matrix)[0]
assert abs(point_absorption - 0.5) < 1e-10
assert abs(point_one - 0.5) < 1e-10
point_two = []
for separation in range(1, 13):
    losses = np.zeros((2, separation + 5))
    losses[0, 2] = losses[1, 2 + separation] = wave_speed
    point_two.append(float_probes(wave_transmissions(losses)[0])[0])
assert max(point_two) - min(point_two) > 0.03

# ---------- ideal network against propagated random walks ----------
for number in (1, 2, 5, 10):
    occupation = np.zeros(number + 2)
    occupation[1] = 1.0
    escaped = 0.0
    while occupation.sum() > 1e-13:
        moved = np.zeros(number + 2)
        moved[1:] += occupation[:-1] / 2
        moved[:-1] += occupation[1:] / 2
        escaped += moved[-1]
        moved[0] = moved[-1] = 0.0
        occupation = moved
    network = float_probes(ideal_chain(number))[0]
    assert abs(escaped - 1 / (number + 1)) < 1e-10
    assert abs(network - escaped) < 1e-10

# ---------- example inputs: rough quantum-wire regime ----------
mass_ratio = 0.07
fermi_mev = 5.0
second_mev = 12.0
temperature = 1.0
warm_temperature = 77.0
bias_mv = 0.1
spacing_nm = 1000.0
permittivity = 13.0
imperfect_alpha = 0.9
count = 10

mev = 1e-3 * const.e
boltzmann_mev = const.k / mev
thermal_mev = boltzmann_mev * temperature
spacing = spacing_nm * 1e-9
mass = mass_ratio * const.m_e
speed = np.sqrt(2 * fermi_mev * mev / mass)
fermi_k = mass * speed / const.hbar
quantum = 2 * const.e ** 2 / const.h
density = 2 * fermi_k / np.pi

# ---------- finite-bias number and energy balance of one probe ----------
grid = np.linspace(0, 10, 20001)


def occupation_at(level, thermal):
    return expit((level - grid) / thermal)


left = occupation_at(fermi_mev + bias_mv / 2, thermal_mev)
right = occupation_at(fermi_mev - bias_mv / 2, thermal_mev)


def probe_balance(unknown):
    probe = occupation_at(unknown[0], unknown[1])
    excess = 2 * probe - left - right
    return [np.trapezoid(excess, grid) if hasattr(np, "trapezoid")
            else np.trapz(excess, grid),
            np.trapezoid((grid - fermi_mev) * excess, grid)
            if hasattr(np, "trapezoid")
            else np.trapz((grid - fermi_mev) * excess, grid)]


start = [fermi_mev + 0.01, 1.2 * thermal_mev]
probe_level, probe_thermal = fsolve(probe_balance, start, xtol=1e-12)
assert max(np.abs(probe_balance([probe_level, probe_thermal]))) < 1e-9
probe_temperature = probe_thermal / boltzmann_mev
heating_formula = np.sqrt(temperature ** 2 + 3 / np.pi ** 2
                          * (bias_mv / 2 / boltzmann_mev) ** 2)
assert abs(probe_level - fermi_mev) < 1e-7
assert abs(probe_temperature - heating_formula) < 1e-5
probe = occupation_at(probe_level, probe_thermal)
step_mev = grid[1] - grid[0]
window_one = np.sum(left - probe) * step_mev
window_zero = np.sum(left - right) * step_mev
assert abs(window_zero - bias_mv) < 1e-7
assert abs(window_one - bias_mv / 2) < 1e-7
current_zero = 2 * const.e / const.h * window_zero * mev
current_one = 2 * const.e / const.h * window_one * mev

# ---------- diffusion, Einstein relation and mobility ----------
potential = float_probes(ideal_chain(count))[1]
profile = np.r_[potential[0], potential[2:], potential[1]]
assert np.allclose(profile, np.linspace(1, 0, count + 2), atol=1e-12)


def line_density(energy):
    return 2 * np.sqrt(2 * mass * energy) / (np.pi * const.hbar)


energy = fermi_mev * mev
delta = 1e-4 * energy
states = (line_density(energy + delta)
          - line_density(energy - delta)) / (2 * delta)
levels = profile * bias_mv * mev
segments = states * (levels[:-1] + levels[1:]) / 2
flux = 2 / const.h * (levels[4] - levels[5])
diffusion = flux / ((segments[4] - segments[5]) / spacing)
distribution = np.array([1.0])
steps = 50
for _ in range(steps):
    distribution = np.convolve(distribution, [0.5, 0, 0.5])
positions = np.arange(-steps, steps + 1) * spacing
variance = np.sum(distribution * positions ** 2)
walk_diffusion = variance / (2 * steps * spacing / speed)
assert abs(diffusion / walk_diffusion - 1) < 1e-6
assert abs(walk_diffusion / (speed * spacing / 2) - 1) < 1e-10
conductivity = const.e ** 2 * states * walk_diffusion
resistances = {n: 1 / (quantum * float_probes(ideal_chain(n))[0])
               for n in (0, 1, 2, 5, 10, 100)}
slope = (resistances[10] - resistances[5]) / (5 * spacing)
assert abs(conductivity * slope - 1) < 1e-6
mobility = conductivity / (density * const.e)
mobility_formula = const.e * spacing / (2 * const.hbar * fermi_k)
assert abs(mobility / mobility_formula - 1) < 1e-6

# ---------- coherent scatterers with random phases ----------
random = np.random.default_rng(12)
coherent = np.full(40000, 0.5)
for _ in range(count - 1):
    phase = np.exp(2j * np.pi * random.random(coherent.size))
    loop = np.sqrt((1 - coherent) * 0.5) * phase
    coherent = coherent * 0.5 / np.abs(1 - loop) ** 2
mean_log = np.mean(np.log(coherent))
assert abs(mean_log + count * np.log(2)) < 0.15
typical_coherent = np.exp(-mean_log)

# ---------- thermal limits and other neglected effects ----------


def mode_share(edge, kelvin):
    return expit((fermi_mev - edge) / (boltzmann_mev * kelvin))


warm_thermal = boltzmann_mev * warm_temperature
for edge in (0.0, second_mev):
    energies = np.linspace(edge, edge + 60 * warm_thermal, 40001)
    filled = expit((fermi_mev - energies) / warm_thermal)
    weight = filled * (1 - filled) / warm_thermal
    integral = (np.sum(weight) - (weight[0] + weight[-1]) / 2)
    integral *= energies[1] - energies[0]
    assert abs(integral - mode_share(edge, warm_temperature)) < 1e-6
first_loss = expit(-fermi_mev / thermal_mev)
second_cold = mode_share(second_mev, temperature)
first_warm = mode_share(0.0, warm_temperature)
second_warm = mode_share(second_mev, warm_temperature)
coulomb = const.e ** 2 / (4 * np.pi * const.epsilon_0 * permittivity
                          * const.hbar * speed)
imperfect = 1 + count * imperfect_alpha / (2 - imperfect_alpha)

# ---------- numbers for the text ----------
print(f"effective mass = {mass_ratio:.2f} electron masses")
print(f"Fermi energy above first subband = {fermi_mev:.1f} meV")
print(f"second subband above first = {second_mev:.1f} meV")
print(f"temperature = {temperature:.1f} K; kT = {thermal_mev:.4f} meV")
print(f"bias = {bias_mv:.2f} mV; probe spacing = {spacing_nm:.0f} nm")
print(f"relative permittivity = {permittivity:.1f}")
print(f"Fermi speed = {speed:.4e} m/s")
print(f"Fermi wavelength = {2e9 * np.pi / fermi_k:.2f} nm")
print(f"electron line density = {density * 1e-9:.5f} per nm")
print(f"G0 = {quantum * 1e6:.3f} microsiemens")
for n, resistance in resistances.items():
    print(f"N={n}: L={n * spacing_nm:.0f} nm, R={resistance / 1e3:.3f} kohm,"
          f" G={1e6 / resistance:.3f} microsiemens")
print(f"Ohmic part of R at N=10: {1 - resistances[0] / resistances[10]:.4f}")
print(f"Ohmic part of R at N=100: {1 - resistances[0] / resistances[100]:.4f}")
print(f"current without probe = {current_zero * 1e9:.4f} nA")
print(f"current with one probe = {current_one * 1e9:.4f} nA")
current_ten = bias_mv * 1e-3 / resistances[10]
print(f"current with ten probes = {current_ten * 1e9:.4f} nA")
print(f"one-probe level above right = "
      f"{probe_level - fermi_mev + bias_mv / 2:.4f} meV")
print(f"potential step with ten probes = {bias_mv * 1e3 / 11:.3f} microvolt")
print(f"resistance per length = {slope * 1e-12:.5f} kohm/nm")
print(f"diffusion constant = {diffusion * 1e4:.2f} cm2/s")
print(f"mobility = {mobility * 1e4:.0f} cm2/Vs")
print(f"wave test, full probe: absorption = {full_absorption:.8f}")
print(f"wave test, full probe: reflection = {full_reflection:.2e}")
print(f"wave test, full probe: direct transmission = {full_direct:.2e}")
for n, value in enumerate(wave_full, 1):
    print(f"wave test, N={n}: G/G0 = {value:.7f}")
print(f"wave test, partial probe: alpha = {alpha:.5f}")
print(f"wave test, one partial probe: G/G0 = {partial_one:.5f}")
print(f"wave test, three partial probes: G/G0 = {partial_three:.5f}")
print(f"point probe: absorption = {point_absorption:.4f},"
      f" reflection = {point_reflection:.4f}")
print(f"one matched point probe: G/G0 = {point_one:.4f}")
print(f"two point probes, 12 separations: G/G0 = "
      f"{min(point_two):.4f} to {max(point_two):.4f}")
print(f"one-probe temperature after heating = {probe_temperature:.4f} K")
print(f"first-mode thermal loss at 1 K = {first_loss:.2e}")
print(f"second-mode share at 1 K = {second_cold:.2e}")
print(f"at 77 K, fixed Fermi level: first mode = {first_warm:.4f} G0")
print(f"at 77 K, fixed Fermi level: second mode = {second_warm:.4f} G0")
print(f"ten probes, alpha={imperfect_alpha:.1f}: R G0 = {imperfect:.4f}")
print(f"ten coherent scatterers: mean ln T = {mean_log:.3f}")
print(f"ten coherent scatterers: typical 1/T = {typical_coherent:.0f}")
print(f"Coulomb coupling e2/(4 pi eps hbar v) = {coulomb:.3f}")
print("every check passed")
```

It prints:

```
effective mass = 0.07 electron masses
Fermi energy above first subband = 5.0 meV
second subband above first = 12.0 meV
temperature = 1.0 K; kT = 0.0862 meV
bias = 0.10 mV; probe spacing = 1000 nm
relative permittivity = 13.0
Fermi speed = 1.5851e+05 m/s
Fermi wavelength = 65.56 nm
electron line density = 0.06102 per nm
G0 = 77.481 microsiemens
N=0: L=0 nm, R=12.906 kohm, G=77.481 microsiemens
N=1: L=1000 nm, R=25.813 kohm, G=38.740 microsiemens
N=2: L=2000 nm, R=38.719 kohm, G=25.827 microsiemens
N=5: L=5000 nm, R=77.438 kohm, G=12.913 microsiemens
N=10: L=10000 nm, R=141.970 kohm, G=7.044 microsiemens
N=100: L=100000 nm, R=1303.547 kohm, G=0.767 microsiemens
Ohmic part of R at N=10: 0.9091
Ohmic part of R at N=100: 0.9901
current without probe = 7.7481 nA
current with one probe = 3.8740 nA
current with ten probes = 0.7044 nA
one-probe level above right = 0.0500 meV
potential step with ten probes = 9.091 microvolt
resistance per length = 0.01291 kohm/nm
diffusion constant = 792.56 cm2/s
mobility = 79256 cm2/Vs
wave test, full probe: absorption = 0.99999999
wave test, full probe: reflection = 2.86e-10
wave test, full probe: direct transmission = 6.80e-09
wave test, N=1: G/G0 = 0.5000000
wave test, N=2: G/G0 = 0.3333333
wave test, N=3: G/G0 = 0.2500000
wave test, N=4: G/G0 = 0.2000000
wave test, partial probe: alpha = 0.49936
wave test, one partial probe: G/G0 = 0.75032
wave test, three partial probes: G/G0 = 0.50043
point probe: absorption = 0.5000, reflection = 0.2500
one matched point probe: G/G0 = 0.5000
two point probes, 12 separations: G/G0 = 0.2618 to 0.3468
one-probe temperature after heating = 1.0499 K
first-mode thermal loss at 1 K = 6.33e-26
second-mode share at 1 K = 5.27e-36
at 77 K, fixed Fermi level: first mode = 0.6799 G0
at 77 K, fixed Fermi level: second mode = 0.2583 G0
ten probes, alpha=0.9: R G0 = 9.1818
ten coherent scatterers: mean ln T = -6.953
ten coherent scatterers: typical 1/T = 1047
Coulomb coupling e2/(4 pi eps hbar v) = 1.062
every check passed
```
